Why Roothaan Iteration Oscillates and How a Level Shift Stops It

**A molecule whose charge will not settle**

Take H2 stretched to 6 bohr, described by restricted Hartree-Fock in the STO-3G basis. Start with a slight imbalance, 1.010 electrons on the left atom, and iterate in the obvious way: build the Fock matrix, fill its lowest orbital, repeat. The left atom then holds 0.976, 1.058, 0.860, 1.323, 0.366 and 1.888 electrons in successive steps. Eventually the iteration alternates between H⁻H⁺ and H⁺H⁻.

The mechanism is visible in the numbers. An atom with excess charge has a raised orbital energy, so the next step puts the electrons on the other atom, and puts too many there. Two questions follow. Can such an iteration do something worse, such as wander or run through a longer cycle? And what change guarantees that it settles?

**The naive scheme and what it minimizes**

Consider N electron pairs in a finite, real, orthonormal basis. A state is a projector D with D = Dᵀ = D² and Tr D = N; the spin-summed density matrix is 2D. With integrals (pq|rs) in charge-density order, define

G(D)_pq = Σ_rs [2(pq|rs) − (pr|sq)] D_rs,
F(D) = h + G(D),
E(D) = 2 Tr hD + Tr G(D)D.

Nuclear repulsion is a constant, omitted in formulas and included in quoted total energies. Norms are Frobenius norms, ||A||² = Tr AᵀA, unless marked "op" for the largest singular value.

Roothaan iteration takes D_{k+1} as the projector on the N lowest eigenvectors of F(D_k), the aufbau projector. This minimizes Tr F(D_k)D over all projectors D, as shown below. It does not minimize E, because F is held fixed while D changes. The functional it does lower has two arguments:

f(D,D') = Tr hD + Tr hD' + Tr G(D)D'.

Clearly f(D,D) = E(D). It is also symmetric. In the Coulomb part, (pq|rs) = (rs|pq) lets D and D' change places. In the exchange part, exchanging them and renaming p↔r, q↔s turns (pr|sq) into (rp|qs), which is the same integral for real orbitals. Hence Tr G(D)D' = Tr G(D')D. Since

f(D_k,D) = Tr hD_k + Tr F(D_k)D,

and the first term is fixed, each Roothaan step minimizes f over one argument with the other held. The next step exchanges their roles. This is alternating minimization; it need not reach the global minimum of f.

To see why this can be harmful, put Δ = D' − D and expand Tr G(Δ)Δ = Tr G(D)D + Tr G(D')D' − 2 Tr G(D)D'. Solving for the mixed term gives

f(D,D') = ½[E(D) + E(D')] − ½ Tr G(Δ)Δ.

When Tr G(Δ)Δ is positive, f rewards a separation of the two matrices. The iteration can then gain in f by choosing two different states, each poor in energy.

**How far one step descends**

Let F have eigenvalues ε₁ ≤ ε₂ ≤ …, aufbau projector D₊ and gap γ = ε_{N+1} − ε_N. For any projector D, its diagonal elements in the eigenbasis of F lie between 0 and 1. With i for the N lowest levels and a for the others, define

q = Σ_a D_aa = N − Σ_i D_ii = Σ_i (1 − D_ii).

Then

Tr F(D − D₊) = Σ_a ε_a D_aa − Σ_i ε_i (1 − D_ii) ≥ (ε_{N+1} − ε_N) q = γq,
||D − D₊||² = 2N − 2 Tr DD₊ = 2N − 2 Σ_i D_ii = 2q.

Therefore

Tr F(D − D₊) ≥ (γ/2) ||D − D₊||².   (1)

This also proves that D₊ is a minimizer, and the unique one if γ > 0.

Write f_k = f(D_k,D_{k+1}) and t_k = ||D_{k+2} − D_k||. By symmetry f_k = f(D_{k+1},D_k), so

f_k − f_{k+1} = Tr F(D_{k+1})(D_k − D_{k+2}) ≥ (γ/2) t_k²,   (2)

where the last step is (1). From here on γ denotes a positive lower bound on all gaps met during the iteration. This is the assumption of the plain theorem. Without it f still does not increase, but (2) no longer controls the displacement.

The projectors form a compact set, so f is bounded below and f_k tends to a limit f_*. Summing (2) shows that Σ t_k² is finite, hence t_k → 0: states two steps apart approach each other.

**From small displacements to two limits**

Displacements that tend to zero do not by themselves make a sequence converge; it could drift ever more slowly. To exclude this we need the gradient of f and one theorem from analysis.

Differentiating D² = D gives Dδ + δD = δ. In a basis where D is diagonal, this forces the occupied-occupied and empty-empty blocks of δ to vanish. The gradient of Tr FD along the projectors therefore consists of the occupied-empty blocks of F. These are, up to sign, the blocks of [F,D], so the gradient norm is ||[F,D]||.

At (D_k,D_{k+1}) the gradient in the second argument is zero, because D_{k+1} commutes with F(D_k). In the first argument the relevant matrix is F(D_{k+1}), which commutes with D_{k+2}. Thus

||[F(D_{k+1}),D_k]|| = ||[F(D_{k+1}),D_k − D_{k+2}]|| ≤ 2||F(D_{k+1})||_op t_k ≤ c t_k,   (3)

with c finite by compactness.

The Łojasiewicz inequality states that near a critical point x* of a real-analytic function on an analytic manifold there are C > 0 and 0 < θ ≤ ½ with

|f(x) − f(x*)|^{1−θ} ≤ C ||grad f(x)||.

It applies here because f is a polynomial and the projectors form an analytic manifold. By (3), every accumulation point of the pairs (D_k,D_{k+1}) is critical, with value f_*. These points form a compact set, so finitely many neighbourhoods cover it. The largest C and smallest θ then serve for all late k, once |f − f_*| ≤ 1.

Let r_k = f_k − f_*. If r_k = 0, (2) gives no further two-step motion. Otherwise the concavity of s^θ, followed by (2), (3) and the Łojasiewicz inequality, gives

r_k^θ − r_{k+1}^θ ≥ θ r_k^{θ−1}(r_k − r_{k+1}) ≥ θ · 1/(C c t_k) · (γ/2)t_k² = [θγ/(2Cc)] t_k.

The left side telescopes, so Σ t_k is finite. The even iterates converge to some A and the odd ones to some B. Because the gap stays open, aufbau projection is continuous along the sequence, and in the limit

B = aufbau of F(A),  A = aufbau of F(B).

If A = B, the result is a self-consistent aufbau solution. If A ≠ B, the iteration oscillates between two states, and neither is an aufbau solution, since the unique aufbau projector of F(A) is B. Longer cycles and endless drift are excluded under the gap assumption.

The symmetry of G is essential. Represent a two-orbital projector by a unit vector n in a plane, D = (1 + n·σ)/2, and let F = −(Rn)·σ with R a rotation by 120°. The lowest eigenvector points along Rn, so the state returns after three steps. The gap is 2 throughout, yet ||D₂ − D₀|| = 1.2247. Such an F comes from a nonsymmetric G, which real two-electron integrals do not produce.

**Stretched H2 solved by hand**

Let a and b̃ be the symmetrically orthogonalized orbitals of the left and right atoms. Write D = (1 + xσ_x + zσ_z)/2 with x² + z² = 1; the left atom holds 2D_aa = 1 + z electrons. Define

U = (aa|aa), V = (aa|b̃b̃), K = (ab̃|ab̃), τ = −[h + G(1/2)]_ab̃.

Reflection symmetry makes the off-diagonal elements of G(σ_z) cancel. Its first diagonal element is

2(U − V) − (U − K) = U − 2V + K = g,

and the second is −g. The off-diagonal element of G(σ_x) is 2(2K) − (V + K) = 3K − V; its diagonal elements are equal and only move the energy zero. Up to a multiple of the unit matrix,

F(D) = −[τ + (V − 3K)x/2]σ_x + (gz/2)σ_z.

The lowest eigenvector of −m·σ points along m. One step therefore gives

x' = [τ + (V − 3K)x/2]/|m|,  z' = −gz/(2|m|),

where |m| normalizes the new vector. At the symmetric state, x = 1 and z = 0, the gap is 2|m| = 2τ + V − 3K. Call it γ_s. A small polarization obeys z' = −(g/γ_s)z.

At 6 bohr, in hartree, U = 0.774694, V = 0.166655, K = 0.000039 and τ = 0.008061. These give g = 0.441422 and γ_s = 0.182661. The factor is −0.441422/0.182661 = −2.4166, which takes the initial excess of 0.010 electrons to −0.024, as observed. This value belongs to the minimal basis: at the same bond length the most negative factor of the linearized iteration is −1.30 in 6-31G, −1.09 in cc-pVTZ and −1.03 in aug-cc-pVTZ, still unstable but much less so.

The final oscillation has z' = −z and x' = x. The first condition gives |m| = g/2, and the second then reads gx/2 = τ + (V − 3K)x/2, so

x = 2τ/(U − 3V + 4K) = 0.016122/0.274885 = 0.0586,  |z| = √(1 − x²) = 0.9983.

The iteration reaches these values. Along the way E rises from −0.6450 to −0.3270 hartree while f falls from −0.6451 to −0.7669 hartree. The scheme succeeds at its own task, which is the wrong task.

The symmetric state is nevertheless a local energy minimum in this model. A small z changes D by Δ = ½(−z²σ_x/2 + zσ_z) to the order needed, so

2 Tr FΔ + Tr G(Δ)Δ = γ_s z²/2 + g z²/2 = (γ_s + g)z²/2 > 0.

The charge repulsion g that makes the minimum steeper also makes the iteration overshoot it.

Instability begins at g = γ_s, or U − 3V + 4K = 2τ. In this basis that happens at 4.269 bohr (2.259 Å). The value is not converged with respect to the basis: the onset moves to 5.47 bohr in 6-31G, 5.67 bohr in cc-pVDZ, 5.81 bohr in cc-pVTZ and 5.91 bohr in aug-cc-pVDZ. Tests 0.2 bohr to either side give convergence below and oscillation above. At large separation V, K and τ vanish while U does not, so g − γ_s tends to U and the instability persists.

**Designing the cure**

The fault is the reward −½ Tr G(Δ)Δ for keeping two matrices apart. The direct remedy is a penalty on their separation. For projectors ||D − D'||² = 2N − 2 Tr DD', so

f_b(D,D') = f(D,D') − b Tr DD' = f(D,D') + (b/2)||D − D'||² − bN.

Minimizing over D' with D = D_k held means filling the lowest levels of F(D_k) − bD_k. This is the level shift: orbitals occupied in the previous step are lowered by b, which is equivalent to raising the empty ones.

How large must the shift b ≥ 0 be? Let L be the largest value of Tr ΔG(Δ)/||Δ||² over nonzero traceless symmetric Δ. Differences of rank-N projectors are of this kind. L is an eigenvalue computed from the two-electron integrals alone. If b > L, the penalty outweighs the reward for every possible separation.

This also makes the energy itself decrease. Put Δ = D_{k+1} − D_k and M = F(D_k) − bD_k, and let γ_b ≥ 0 be the aufbau gap of M. Inequality (1) for M gives

−Tr F(D_k)Δ + b Tr D_kΔ ≥ (γ_b/2)||Δ||².

Here Tr D_kΔ = Tr D_kD_{k+1} − N = −||Δ||²/2, so

−2 Tr F(D_k)Δ ≥ (b + γ_b)||Δ||².

The energy is quadratic, E(D_k + Δ) = E(D_k) + 2 Tr F(D_k)Δ + Tr G(Δ)Δ. Hence

E(D_k) − E(D_{k+1}) ≥ (b + γ_b − L)||Δ||².   (4)

For fixed b > L the coefficient is at least b − L > 0, with no assumption about gaps; if levels are degenerate, any lowest choice will do.

For convergence of the whole sequence, use [M,D_{k+1}] = 0:

[F(D_k),D_k] = [M,D_k] = −[M,Δ] = −[F(D_k),Δ] + b[D_k,Δ].

A commutator with a projector keeps only off-diagonal blocks, up to sign, so ||[D_k,Δ]|| ≤ ||Δ||, and

||[F(D_k),D_k]|| ≤ (2||F(D_k)||_op + b)||Δ||.   (5)

The gradient of E is twice the left side in norm. The earlier argument now applies to E, with (4) and (5) replacing (2) and (3), and with one-step displacements replacing two-step ones. Their sum is finite. The sequence therefore has a single limit D, and (5) gives [F(D),D] = 0: a stationary point of the Hartree-Fock energy.

Inequality (4) also covers b = 0. If the unshifted gaps stay above a constant larger than L, plain Roothaan iteration lowers E and converges. In a weakly interacting random model with smallest gap 0.9558 and L = 0.2160, in model units, it did. Five more strongly interacting models oscillated without a shift. All six reached stationarity with b = 1.05L.

**Choosing the shift**

In the H2 model, −bD adds −(b/2)(xσ_x + zσ_z) to F. This replaces g by g − b and V − 3K by V − 3K + b, so a small polarization obeys

z' = [(b − g)/(b + γ_s)] z.

The factor exceeds −1 when b > (g − γ_s)/2 = (0.441422 − 0.182661)/2 = 0.1294 hartree, or 3.52 eV. It stays below +1 because g + γ_s > 0. Here L = g, and at the solution γ_b = γ_s + b, so the coefficient in (4) is 2b + γ_s − g. It changes sign at the same b: for this molecule the bound is locally sharp once the gap is kept. In this two-orbital basis the condition b > L is about three times stricter, but it guarantees convergence from any start. The ratio is not typical: at 6 bohr the local threshold falls to 0.030 hartree in 6-31G and 0.009 hartree in cc-pVTZ, while L rises to 1.16 and 13.1 hartree, so b > L is a sufficient condition that can exceed the shift actually needed by orders of magnitude. Which stationary point is reached depends on the start: at 6 bohr in STO-3G the state x = −1 is also an aufbau solution and a local minimum, at −0.61283 hartree, and with b = 1.1L about half of a set of evenly spread starts end there.

Below the threshold the oscillation returns. At 0.9 of it, b = 0.116443 hartree, the replacements above turn the oscillation formula into

x = 2τ/(U − 3V + 4K − 2b) = 0.016122/0.041999 = 0.384.

Thus |z| = 0.923, and the two states differ by √2|z| = 1.31, as found. At the threshold itself the formula gives x = 1 and |z| = 0, so the swing shrinks to zero as b approaches it, but a tenth below it is already large. At 1.1 times the threshold the iteration converges, but takes 253 steps, since the factor is −0.92. At b = g the coefficient of z in the shifted Fock matrix vanishes, so one step removes the polarization entirely; the stopping rule, which compares states two steps apart, ends the run at step 3. At b = 10g the factor is 0.864 and 149 steps are needed. For large b it is 1 − (g + γ_s)/(b + γ_s), so the number of steps grows in proportion to b. A shift well above L buys no further guarantee and costs time.

From a strongly polarized start, z = 0.99, a shift of 1.1L brings E from −0.33330 to −0.64508 hartree in 13 steps. Within the test tolerance of 10⁻⁸ hartree this is the energy of the symmetric state, shown above to be a local minimum. The program's direct minimizer starts from that state in this basis, so the comparison identifies the limit and is not a separate search for a lower energy.

The behaviour is not peculiar to two orbitals. In 6-31G at 6 bohr the plain iteration alternates between 1.979 and 0.021 electrons on the left atom. There L = 1.163 hartree, and b = 1.221 hartree gives convergence in 68 steps to −0.80457 hartree, the value also found by direct minimization of the energy from a symmetric start that is not the solution; other starts can end in a higher local minimum at −0.75556 hartree. Because L grows with the basis, the same rule b = 1.05L takes 228 steps in cc-pVDZ and more than 500 in cc-pVTZ. The energy itself drops by a further 0.02 hartree, to −0.8245 hartree, in aug-cc-pVTZ. These are restricted Hartree-Fock energies, well above the energy of two separate hydrogen atoms, which is −0.933 hartree in STO-3G, −0.997 hartree in 6-31G and −1 hartree exactly. Forcing both electrons into one spatial orbital is a poor description of the stretched molecule, and the shift does not repair it; it repairs the path to the solution.

**What the shift does not promise**

The limit is stationary, but it need be neither a minimum nor an aufbau state. Take H2 at 1.4 bohr in STO-3G with both electrons in the antibonding orbital. By symmetry this state is stationary. Its occupied level lies at 0.222 hartree, above the empty one at −0.107 hartree. Plain iteration leaves it in one step for the bonding state. With b = 1 hartree the occupied level appears at 0.222 − 1 = −0.778 hartree, below the empty one, so in exact arithmetic a perfectly symmetric start is reproduced at every step. The hold is fragile, because this state is not a minimum. Near x = −1 a small polarization obeys z' = [(b − g)/(b + γ_a)] z, where γ_a = −0.107 − 0.222 = −0.329 hartree is the empty level minus the occupied one. At this bond length g = −0.120 hartree, so the factor is 1.67. Any error that breaks the symmetry, even one of rounding size, therefore grows until the iteration leaves this state. A few steps without visible change are therefore no proof of a good solution.

After convergence one should therefore diagonalize the unshifted F(D) and inspect the order of its levels. Simply continuing with b = 0 is not a safe substitute: at 6 bohr the correct symmetric solution has the right order, yet the unshifted iteration amplifies any small polarization, by 2.4 per step in STO-3G and by 1.3 in 6-31G. Even the right order does not establish a minimum; that requires the second variation of E, as computed above for the two-orbital model.

The numerical output below lists the iterates, thresholds and step counts.

Table of computed values

```
random models, plain: 1 converge, 5 oscillate
random models: smallest plain gap 0.17630 (model units)
weak model: smallest gap 0.9558, L 0.2160
random models with b = 1.05 L: all 6 runs reach stationarity
nonsymmetric G: |D2-D0| 1.2247, |D3-D0| 5.3e-16
H2 STO-3G, R = 6.0 bohr; energies below in hartree
U 0.774694  V 0.166655  K 0.000039  tau 0.008061
g = L 0.441422; gap of symmetric solution 0.182661
plain steps: k, electrons on left atom, E(D_k), f(D_k,D_k+1)
   0 1.010000 -0.64504555 -0.64509885
   1 0.975840 -0.64489460 -0.64520567
   2 1.058303 -0.64401604 -0.64582485
   3 0.860270 -0.63898355 -0.64929046
   4 1.322515 -0.61259642 -0.66563327
   5 0.366238 -0.51933035 -0.70945874
   6 1.887904 -0.39672149 -0.75077473
   7 0.026868 -0.34480149 -0.76404250
   8 1.992057 -0.33181222 -0.76644087
   9 0.003564 -0.32849717 -0.76680697
cycle formula: x 0.058648, |z| 0.998279
cycle found:   x 0.058648, |z| 0.998279
cycle: E -0.32696564, f -0.76686966 hartree
local shift threshold 0.129381 hartree = 3.5206 eV
shift b (hartree), factor found, factor formula
  0.000000 -2.416624 -2.416624
  0.129381 -1.000000 -1.000000
  0.882845 0.414284 0.414284
shift b (hartree), steps to tolerance 1e-12, final |D_k+1-D_k|
  0.116443   275 1.31e+00
  0.142319   253 1.13e-11
  0.441422     3 0.00e+00
  4.414223   149 4.02e-13
start z = 0.99, b = 1.1 L = 0.485565 hartree: 13 steps
initial E -0.33329801 hartree
final E -0.64507675, direct minimum -0.64507675 hartree
R = 4.0690 bohr: final swing 6.30e-12
R = 4.4690 bohr: final swing 1.11e+00
critical R 4.26904 bohr = 2.25908 angstrom
6-31G cycle: electrons on left atom 1.978719, 0.021281
6-31G: L 1.163225, b 1.221386 hartree, 68 steps
6-31G: final E -0.80456891, direct minimum -0.80456891 hartree
H2 STO-3G, R = 1.4 bohr, antibonding start, b = 1.0 hartree:
held with occupied level 0.221893, empty -0.106927 hartree
```
